# Peeters–Devreese Scaling of the Feynman Polaron Energy in Two Dimensions: test program

```python
"""
Result under test: within Feynman's variational theory of the Froehlich polaron
    E_2D(alpha) = (2/3) E_3D(3 pi alpha / 4),
and its linear term equals the exact weak-coupling value -pi alpha/2.
Units in the tests: energy hbar*omega, time 1/omega, length ell = sqrt(hbar/(2 m omega)).
alpha : Froehlich coupling constant;  omega : LO phonon frequency;  m : band mass
v, w  : variational frequencies of the quadratic trial action (v > w)
D(tau): exponent in <exp(i k.(x(tau)-x(0)))> = exp(-k^2 D(tau))
The 2D electron moves in the plane z = 0 and couples to bulk phonons.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import minimize

pi = math.pi


def gauss(n, lo, hi):
    x, wt = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * wt


def spread(tau, v, w):
    return (w / v)**2 * tau - (v*v - w*w) / v**3 * np.expm1(-v * tau)


# ---- squared coupling in the plane from the squared bulk one, integrated over k_z
for k in (0.3, 1.0, 2.5):
    projected = 2 * quad(lambda kz: 4*pi / (k*k + kz*kz) / (2*pi), 0, np.inf)[0]
    assert abs(projected - 2*pi / k) < 1e-6

# ---- phonon elimination: driven oscillator with two stretches of constant force
g1, g2, T1, T2 = 0.7 + 0.4j, -0.3 + 0.8j, 1.3, 0.9
lower = np.diag(np.sqrt(np.arange(1, 45)), 1).astype(complex)
number = np.diag(np.arange(45)).astype(complex)


def propagator(g, T):
    return expm(-T * (number + g * lower + np.conj(g) * lower.T))


amplitude = (propagator(g2, T2) @ propagator(g1, T1))[0, 0]
exponent = (abs(g1)**2 * (T1 - 1 + math.exp(-T1))
            + abs(g2)**2 * (T2 - 1 + math.exp(-T2))
            + g2 * np.conj(g1) * (1 - math.exp(-T1)) * (1 - math.exp(-T2)))
assert abs(amplitude - np.exp(exponent)) < 1e-8

# ---- trial action on a discrete periodic time lattice, straight from its definition
v0, w0, dt, npts = 3.0, 1.0, 0.01, 2_000_000
index = np.arange(npts)
memory = np.exp(-w0 * dt * np.minimum(index, npts - index))
memory_q = np.fft.fft(memory).real
strength = w0 * (v0**2 - w0**2) / 16
angle = 2 * pi * index[1:] / npts
kinetic_q = np.sin(angle / 2)**2 / dt
mem_q = 2 * strength * dt**2 * (memory_q[0] - memory_q[1:])
kernel_q = kinetic_q + mem_q
period = npts * dt
for steps in (50, 200):
    lattice_D = np.sum((1 - np.cos(angle * steps)) / (2 * kernel_q)) / npts
    # finite period and time step leave errors of order 1e-4
    assert abs(lattice_D - spread(steps * dt, v0, w0)) < 1e-3
trial_energy = np.sum(np.log(kernel_q / kinetic_q)) / (2 * period)
mean_memory = np.sum(mem_q / (2 * kernel_q)) / period
assert abs(trial_energy - (v0 - w0) / 2) < 1e-3
assert abs(mean_memory - (v0**2 - w0**2) / (4 * v0)) < 1e-3
lattice_cost = trial_energy - mean_memory
formula_cost = (v0 - w0)**2 / (4 * v0)
assert abs(lattice_cost - formula_cost) < 1e-3
del index, memory, memory_q, angle, kinetic_q, mem_q, kernel_q

# ---- variational energies: explicit momentum sums, and the reduced 3D integral
s_node, s_wt = gauss(240, 0.0, 6.0)              # tau = s^2
th, th_wt = gauss(240, 0.0, pi / 2)
y_node, y_wt = 3 * np.tan(th), 3 * th_wt / np.cos(th)**2
k_grid = y_node[None, :] / s_node[:, None]
k_wt = y_wt[None, :] / s_node[:, None]
tau_node = s_node**2
tau_wt = 2 * s_node * s_wt * np.exp(-tau_node)
weight_2d = k_wt * (2*pi*k_grid / (2*pi)**2) * (2*pi / k_grid)
weight_3d = k_wt * (4*pi*k_grid**2 / (2*pi)**3) * (4*pi / k_grid**2)


def phonon_sum(weight, v, w):
    decay = np.exp(-k_grid**2 * spread(tau_node, v, w)[:, None])
    return float(tau_wt @ np.sum(weight * decay, axis=1))


def energy_2d(alpha, v, w):
    return 2 * (v - w)**2 / (4*v) - alpha * phonon_sum(weight_2d, v, w)


def energy_3d(alpha, v, w):
    def integrand(s):
        t = s * s
        d = (w/v)**2 * t - (v*v - w*w) / v**3 * math.expm1(-v * t)
        return 2 * s * math.exp(-t) / math.sqrt(pi * d)
    integral = quad(integrand, 0, 6, epsabs=1e-11, epsrel=1e-11, limit=100)[0]
    return 3 * (v - w)**2 / (4*v) - alpha * integral


def optimum(energy, alpha):
    def target(p):
        w = math.exp(p[0])
        return energy(alpha, w + math.exp(p[1]), w)
    start = [math.log(2.5), math.log(0.2*alpha + 0.1*alpha**2)]
    res = minimize(target, start, method="Nelder-Mead",
                   options=dict(xatol=1e-6, fatol=1e-12, maxiter=500))
    w = math.exp(res.x[0])
    return res.fun, w + math.exp(res.x[1]), w


explicit_3d = 3 * formula_cost - 2.0 * phonon_sum(weight_3d, v0, w0)
assert abs(explicit_3d - energy_3d(2.0, v0, w0)) < 1e-7

table = []
for alpha in (0.5, 2.0, 6.0):
    e2, v2, w2 = optimum(energy_2d, alpha)
    e3, v3, w3 = optimum(energy_3d, 3*pi*alpha/4)
    assert abs(e2 - 2*e3/3) < 1e-6 * max(1, abs(e2))
    assert abs(v2/v3 - 1) < 2e-3 and abs(w2/w3 - 1) < 2e-3
    table.append((alpha, e2, 2*e3/3, v2, w2, v3, w3))

# ---- weak coupling: second-order perturbation theory and the next Feynman term
second_2d = -quad(lambda k: (2*pi*k/(2*pi)**2) * (2*pi/k) / (1+k*k), 0, np.inf)[0]
second_3d = -quad(lambda k: (4*pi*k*k/(2*pi)**3) * (4*pi/k**2) / (1+k*k),
                  0, np.inf)[0]
assert abs(second_2d + pi/2) < 1e-8 and abs(second_3d + 1) < 1e-8
small = 0.02
e_small, v_small, w_small = optimum(energy_2d, small)
slope_small = e_small / small
assert abs(slope_small - second_2d) < 2e-3
feyn2_2d = (e_small - second_2d * small) / small**2
assert abs(feyn2_2d + pi**2/216) < 1e-3
small3 = 0.05
feyn2_3d = (optimum(energy_3d, small3)[0] + small3) / small3**2
assert abs(feyn2_3d + 1/81) < 3e-4


# ---- true alpha^2 coefficients from fourth-order perturbation theory
def fourth_order(dim, n):
    t, wt = gauss(n, 0.0, pi/2)
    k = np.tan(t)
    dk = wt / np.cos(t)**2
    K, Q = k[:, None], k[None, :]
    one_k, one_q = 1 + K*K, 1 + Q*Q
    plus, minus = 2 + (K+Q)**2, 2 + (K-Q)**2
    if dim == 2:
        two, pref = 1 / np.sqrt(plus * minus), 1.0
    else:
        two, pref = np.log1p(4*K*Q / minus) / (4*K*Q), 2/pi
    f = two / one_k**2 + two / (one_k*one_q) - 1 / (one_k**2 * one_q)
    return -pref**2 * float(dk @ f @ dk)


true2_2d, true2_3d = fourth_order(2, 600), fourth_order(3, 600)
assert abs(true2_2d - fourth_order(2, 400)) < 2e-5
assert abs(true2_3d - fourth_order(3, 400)) < 2e-5
closed_3d = -(2*math.log(1 + math.sqrt(2)) - 1.5*math.log(2) - math.sqrt(0.5))
assert abs(true2_3d - closed_3d) < 2e-5
scaled_true2 = (2/3) * (3*pi/4)**2 * true2_3d
assert abs(scaled_true2 / true2_2d - 1) > 0.03      # no identity of true energies
assert true2_2d < feyn2_2d and true2_3d < feyn2_3d  # Feynman energy is an upper bound

# ---- strong coupling
strong_2d = (optimum(energy_2d, 12.)[0] - optimum(energy_2d, 8.)[0]) / (144 - 64)
strong_3d = (optimum(energy_3d, 28.)[0] - optimum(energy_3d, 19.)[0]) / (784 - 361)
assert abs(strong_2d + pi/8) < 2e-3 and abs(strong_3d + 1/(3*pi)) < 1e-3

# ---- example: thin HfO2 layer, rough rounded parameters
mass_ratio, phonon_meV, eps_inf, eps_static = 0.8, 80.0, 5.0, 20.0
width_nm, barrier_eV, lattice_nm = 1.0, 1.5, 0.51
temperature, sheet_cm2, field_MVcm = 300.0, 1e12, 1.0
mass = mass_ratio * const.m_e


def coupling_and_length(meV):
    omega = meV * 1e-3 * const.e / const.hbar
    a = (const.e**2 / (4*pi*const.epsilon_0*const.hbar)
         * (1/eps_inf - 1/eps_static) * math.sqrt(mass / (2*const.hbar*omega)))
    return a, math.sqrt(const.hbar / (2*mass*omega)) * 1e9


alpha_x, ell = coupling_and_length(phonon_meV)
# phonon-mediated attraction of two static charges at 1 nm, two ways, in eV
mediated = 2 * alpha_x * phonon_meV * 1e-3 * ell
screening = const.e / (4*pi*const.epsilon_0*1e-9) * (1/eps_inf - 1/eps_static)
assert abs(mediated / screening - 1) < 1e-9
alpha_eff = 3*pi*alpha_x/4
plane, v_x, w_x = optimum(energy_2d, alpha_x)
bulk = optimum(energy_3d, alpha_x)[0]
bulk_eff = optimum(energy_3d, alpha_eff)[0]
assert abs(plane - 2*bulk_eff/3) < 1e-6
alpha_60 = coupling_and_length(60.0)[0]
plane_60 = 60.0 * optimum(energy_2d, alpha_60)[0]

# subbands of the finite well, same mass in the barriers
z = np.linspace(-3, 3, 601)
dz = z[1] - z[0]
hop = const.hbar**2 / (2*mass) / const.e * 1e18 / dz**2
inside = np.abs(z) < width_nm/2 + 1e-9
levels, states = eigh_tridiagonal(2*hop + np.where(inside, 0.0, barrier_eV),
                                  -hop*np.ones(600), select="i", select_range=(0, 1))
prob = states[:, 0]**2
outside = 1 - prob[inside].sum()
gap = levels[1] - levels[0]

# share of the ideal-plane second-order shift that survives, lowest subband only
distance = np.abs(z[:, None] - z[None, :]) / ell
t_k, t_wt = gauss(60, 0.0, pi/2)
width_share = 2/pi * sum(wt * (prob @ np.exp(-math.tan(t)*distance) @ prob)
                         for t, wt in zip(t_k, t_wt))
# LO modes confined to the layer: potential zero at both faces
L = width_nm / ell
confined = 0.0
for j in range(40):
    q = (2*j + 1) * pi / L
    overlap = np.sum(prob[inside] * np.cos(q * z[inside] / ell))
    confined += 4/L * overlap**2 * 0.5 * math.log(q*q) / (q*q - 1)
confined_share = confined / (pi/2)
assert 0 < confined_share < width_share < 1
zone_loss = 1 - 2/pi * math.atan(pi * ell / lattice_nm)
root2 = math.sqrt(2)                                 # mass ratio 2, same mean mass
aniso = quad(lambda a: 1/math.sqrt(root2*math.cos(a)**2 + math.sin(a)**2/root2),
             0, 2*pi)[0] / (2*pi)
thermal_meV = const.k * temperature / const.e * 1e3
bose = 1 / math.expm1(phonon_meV / thermal_meV)
fermi_meV = pi * const.hbar**2 * sheet_cm2*1e4 / mass / const.e * 1e3
field_drop = field_MVcm * 0.1 * width_nm

print("Energies in hbar*omega unless a unit is given")
print(f"trial cost per direction, v=3 w=1: lattice {lattice_cost:.4f}, "
      f"formula {formula_cost:.4f}")
for a, e2, e3, v2, w2, v3, w3 in table:
    print(f"alpha={a:.1f}: E_2D {e2:.6f}, (2/3)E_3D(3 pi alpha/4) {e3:.6f}")
    print(f"   v,w in 2D {v2:.3f} {w2:.3f}; in 3D at 3 pi alpha/4 {v3:.3f} {w3:.3f}")
print(f"second-order coefficient of alpha: 2D {second_2d:.6f}, 3D {second_3d:.6f}")
print(f"Feynman E_2D/alpha at alpha={small}: {slope_small:.6f}")
print(f"Feynman alpha^2 coefficient, numerical: 2D {feyn2_2d:.5f}, 3D {feyn2_3d:.5f}")
print(f"   formulas -pi^2/216 = {-pi**2/216:.5f}, -1/81 = {-1/81:.5f}")
print(f"true alpha^2 coefficient: 2D {true2_2d:.5f}, 3D {true2_3d:.5f}")
print(f"   2D value that scaling of the true 3D one would give: {scaled_true2:.5f}")
print(f"   shortfall of that value: {100*(1-scaled_true2/true2_2d):.1f} %")
print(f"strong-coupling alpha^2 slope: 2D {strong_2d:.5f}, 3D {strong_3d:.5f}")
print(f"   formulas -pi/8 = {-pi/8:.5f}, -1/(3 pi) = {-1/(3*pi):.5f}")
print("HfO2 layer, rough inputs:")
print(f"mass {mass_ratio} m_e, phonon {phonon_meV:.0f} meV, "
      f"eps_inf {eps_inf:.0f}, eps_static {eps_static:.0f}")
print(f"width {width_nm} nm, barrier {barrier_eV} eV, lattice constant {lattice_nm} nm")
print(f"alpha {alpha_x:.3f}, 3 pi alpha/4 {alpha_eff:.3f}, length ell {ell:.3f} nm")
print(f"E_3D(3 pi alpha/4) {bulk_eff:.4f}; E_2D(alpha) {plane:.4f}; "
      f"v {v_x:.3f}, w {w_x:.3f}")
print(f"ideal plane: {plane*phonon_meV:.1f} meV = {plane*phonon_meV/1e3:.4f} eV")
print(f"weak-coupling term in the plane: {second_2d*alpha_x*phonon_meV:.1f} meV")
print(f"bulk polaron, same alpha: {bulk*phonon_meV:.1f} meV")
print(f"with a 60 meV phonon: alpha {alpha_60:.3f}, ideal plane {plane_60:.1f} meV")
print("Neglected effects (shares refer to the second-order shift):")
print(f"subband energies {levels[0]:.3f} and {levels[1]:.3f} eV, spacing {gap:.3f} eV")
print(f"probability in the barriers {100*outside:.1f} %")
print(f"share left at finite width, bulk phonons, lowest subband only {100*width_share:.1f} %")
print(f"share from LO modes confined to the layer, lowest subband only {100*confined_share:.1f} %")
print(f"ideal-plane loss, only in-plane k cut at pi/(lattice constant) {100*zone_loss:.1f} %")
print(f"change for in-plane mass ratio 2: {100*(aniso-1):.2f} %")
print(f"kT at {temperature:.0f} K {thermal_meV:.1f} meV, phonon occupation {bose:.4f}")
print(f"Fermi energy at {sheet_cm2:.0e} cm^-2: {fermi_meV:.2f} meV")
print(f"drop of {field_MVcm:.0f} MV/cm across the layer: {field_drop:.2f} eV")
print("no test failed")
```

It prints:

```
Energies in hbar*omega unless a unit is given
trial cost per direction, v=3 w=1: lattice 0.3333, formula 0.3333
alpha=0.5: E_2D -0.797579, (2/3)E_3D(3 pi alpha/4) -0.797579
   v,w in 2D 3.132 2.846; in 3D at 3 pi alpha/4 3.132 2.846
alpha=2.0: E_2D -3.394831, (2/3)E_3D(3 pi alpha/4) -3.394831
   v,w in 2D 3.909 2.210; in 3D at 3 pi alpha/4 3.909 2.210
alpha=6.0: E_2D -16.040184, (2/3)E_3D(3 pi alpha/4) -16.040184
   v,w in 2D 26.530 1.088; in 3D at 3 pi alpha/4 26.530 1.088
second-order coefficient of alpha: 2D -1.570796, 3D -1.000000
Feynman E_2D/alpha at alpha=0.02: -1.571712
Feynman alpha^2 coefficient, numerical: 2D -0.04580, 3D -0.01238
   formulas -pi^2/216 = -0.04569, -1/81 = -0.01235
true alpha^2 coefficient: 2D -0.06397, 3D -0.01592
   2D value that scaling of the true 3D one would give: -0.05892
   shortfall of that value: 7.9 %
strong-coupling alpha^2 slope: 2D -0.39263, 3D -0.10609
   formulas -pi/8 = -0.39270, -1/(3 pi) = -0.10610
HfO2 layer, rough inputs:
mass 0.8 m_e, phonon 80 meV, eps_inf 5, eps_static 20
width 1.0 nm, barrier 1.5 eV, lattice constant 0.51 nm
alpha 1.750, 3 pi alpha/4 4.123, length ell 0.772 nm
E_3D(3 pi alpha/4) -4.3979; E_2D(alpha) -2.9319; v 3.701, w 2.342
ideal plane: -234.6 meV = -0.2346 eV
weak-coupling term in the plane: -219.9 meV
bulk polaron, same alpha: -143.3 meV
with a 60 meV phonon: alpha 2.020, ideal plane -206.0 meV
Neglected effects (shares refer to the second-order shift):
subband energies 0.248 and 0.932 eV, spacing 0.684 eV
probability in the barriers 4.6 %
share left at finite width, bulk phonons, lowest subband only 64.7 %
share from LO modes confined to the layer, lowest subband only 18.6 %
ideal-plane loss, only in-plane k cut at pi/(lattice constant) 13.2 %
change for in-plane mass ratio 2: -0.75 %
kT at 300 K 25.9 meV, phonon occupation 0.0474
Fermi energy at 1e+12 cm^-2: 2.99 meV
drop of 1 MV/cm across the layer: 0.10 eV
no test failed
```
